Random Spin-Transfer Torque from Tunnelling and Its Fluctuation-Dissipation Limit

**Result**

A magnetic free layer F is separated by a tunnel barrier from a fixed layer P. Let m and p be unit vectors along their majority spins, θ the angle between them, and L m the total angular momentum of F. To lowest order in tunnelling and at low frequency, the random torque transverse to m satisfies

⟨δτ_i(t) δτ_j(t′)⟩ = D δ_ij δ(t−t′), i, j ⊥ m,

D = (ħ²/4e²) G_sf(θ) eV coth(eV/2kT), (1)

G_sf(θ) = G_AP cos²(θ/2) + G_P sin²(θ/2).

Here G_P and G_AP are the charge conductances for parallel and antiparallel layers. The correlator is symmetrized in operator order, and D is its integral over positive and negative times. At V = 0,

D = 2kTη, η = ħ²G_sf/4e² = α_T L, (2)

where η is the friction coefficient that the same tunnelling gives to a slow rotation of m, and α_T is the corresponding Gilbert damping. This is the fluctuation-dissipation theorem.

**Assumptions**

1. F is a rigid macrospin. Its direction is fixed during a tunnelling event and changes slowly compared with ħ/(exchange splitting).
2. Tunnelling is elastic and conserves spin. Its amplitude w_kq depends on the orbitals k in F and q in P, not on spin.
3. Each layer is in equilibrium at the common temperature T, with chemical potentials μ_P − μ_F = eV, e > 0. Current I is counted positive when electrons enter F.
4. Conductances are constant over the energies that matter. Lemma 2 first gives the law without this assumption.

Relaxation inside F supplies a separate noise. The law eV coth(eV/2kT) describes the tunnelling part, not the total.

**Lemma 1: the torque operator**

Take z along m and put p in the xz plane. Let s, s′ = ±1 label majority and minority spin in F and P. With electron operators c in F and d in P,

H_T = Σ w_kq U_ss′ c†_ks d_qs′ + h.c.

The spin overlaps are U_↑↑ = U_↓↓ = cos(θ/2), U_↓↑ = sin(θ/2) and U_↑↓ = −sin(θ/2), so that

|U_ss′|² = (1 + ss′ cosθ)/2.

The torque operator is

τ_i = −(i/2) Σ w_kq (σ_i U)_ss′ c†_ks d_qs′ + h.c. (3)

Proof. Exchange inside F conserves its total spin, so the torque delivered through the barrier is τ_i = (i/ħ)[H_T, S_i], where

S_i = (ħ/2) Σ c†_kr (σ_i)_rs c_ks.

Since [S_i, c†_ks] = (ħ/2) Σ_r c†_kr (σ_i)_rs, reversing the commutator gives a minus sign:

[c†_ks, S_i] = −(ħ/2) Σ_r c†_kr (σ_i)_rs.

Inserting this into H_T and multiplying by i/ħ gives (3). ∎

For the transverse axes,

(σ_x U)_ss′ = U_−s,s′, (σ_y U)_ss′ = −is U_−s,s′. (4)

The torque therefore carries the overlap with the opposite spin in F. The reason is that a transverse spin operator flips the spin. The factor ½ in (3) makes the kick ħ/2 per transverse axis.

**Lemma 2: the noise for any energy dependence**

Define the conductance of each spin channel at energy E,

G_ss′(E) = (2πe²/ħ) Σ_kq |w_kq|² δ(E−ε_ks) δ(E−ε_qs′).

The golden rule then gives the charge current

I(θ,V) = (1/e) ∫dE Σ_ss′ |U_ss′|² G_ss′(E) (f_P − f_F), (5)

with f_P and f_F the Fermi functions. The transverse noise is

D = (ħ²/4e) I(π−θ,V) coth(eV/2kT). (6)

Proof. Write a = (k,s), b = (q,s′), and M^i_ab = −(i/2) w_kq (σ_i U)_ss′. Then τ_i = Σ M^i_ab c†_a d_b + h.c. Without tunnelling the product c†_a d_b evolves with phase exp[i(ε_a−ε_b)t/ħ], and the mean torque vanishes. Its square would enter at fourth order in w, beyond the order kept here.

Wick's theorem gives the two nonzero averages

⟨c†_a d_b d†_b c_a⟩ = f_a(1−f_b), ⟨d†_b c_a c†_a d_b⟩ = f_b(1−f_a).

The first multiplies M^i M^j* and the second M^i* M^j. Symmetrizing the operator order adds the complex conjugate of each coefficient and halves the sum, leaving Re(M^i M^j*) before both. Integration over time gives 2πħδ(ε_a−ε_b), hence

D_ij = 2πħ Σ_ab Re(M^i_ab M^j_ab*) [f_a(1−f_b) + f_b(1−f_a)] δ(ε_a−ε_b).

By (4), the coefficient for i = j = x or y is |w_kq|²|U_−s,s′|²/4. For i = x, j = y it is is|w_kq|²|U_−s,s′|²/4, which is imaginary. The two noises are thus equal and their symmetrized cross-correlation vanishes. Replacing the sums over orbitals by G_ss′ supplies a factor ħ/2πe²:

D = (ħ²/4e²) ∫dE Σ_ss′ |U_−s,s′|² G_ss′(E) [f_F(1−f_P) + f_P(1−f_F)]. (7)

For the Fermi factors, put v = eV/kT. Since f/(1−f) = exp[−(E−μ)/kT],

f_F(1−f_P) = e^(−v) f_P(1−f_F).

The difference f_P(1−f_F) − f_F(1−f_P) equals f_P − f_F. Dividing the sum of the two products by their difference gives (1+e^(−v))/(1−e^(−v)) = coth(v/2), so

f_F(1−f_P) + f_P(1−f_F) = (f_P − f_F) coth(eV/2kT). (8)

Finally |U_−s,s′(θ)|² = (1−ss′cosθ)/2 = |U_ss′(π−θ)|². The remaining integral in (7) is therefore eI(π−θ,V), which proves (6). ∎

**Proof of the voltage law**

If the channel conductances are constant, ∫(f_P−f_F)dE = eV. Parallel layers use G_P = G_↑↑ + G_↓↓ and antiparallel layers G_AP = G_↑↓ + G_↓↑. The flipped weights give

Σ_ss′ G_ss′ (1−ss′cosθ)/2 = G_P sin²(θ/2) + G_AP cos²(θ/2) = G_sf.

Thus I(π−θ,V) = G_sf V, and (6) becomes (1). ∎

For eV ≫ kT, coth → 1 and D → (ħ/2)² G_sf V/e. This is the square of one kick times the rate of independent events with flipped spin weight. For eV ≪ kT, the expansion x coth(x/2) = 2 + x²/6 + … gives

eV coth(eV/2kT) = 2kT[1 + (eV/kT)²/12 + …].

At zero voltage the forward and backward events have equal rates. Their mean charge current cancels, but their contributions to the variance add.

**What low frequency means**

At angular frequency ω the energy delta functions in Lemma 2 become δ(ε_a−ε_b±ħω). A shift of energy in one Fermi function is equivalent to a shift of its chemical potential. For constant conductances, averaging the two signs therefore replaces eV coth(eV/2kT) by

½{(eV+ħω)coth[(eV+ħω)/2kT] + (eV−ħω)coth[(eV−ħω)/2kT]}.

If ħω ≪ kT this returns to (1). As T → 0 it becomes ½(|eV+ħω| + |eV−ħω|), which equals e|V| for ħ|ω| < e|V|. At V = 0 it is ħω coth(ħω/2kT), whose classical limit is 2kT.

**Lemma 3: tunnelling friction**

For constant conductances and e|V| much smaller than the exchange splitting, a small slow rotation φ(t) about a transverse axis, beginning and ending at zero, absorbs the energy

W = η ∫(dφ/dt)² dt, η = ħ²G_sf/4e². (9)

Proof. Follow the spin axes of F. The overlap matrix becomes

[cos(φ/2) + iσ_i sin(φ/2)]U.

To first order its change is (iφ/2)σ_iU, so comparison with (3) gives δH_T = −φτ_i. The moving basis also adds a term proportional to dφ/dt inside F. It mixes states separated by the exchange splitting. At zero bias it changes the transition amplitude by a fraction of order ħω/(exchange splitting). In W this first-order change is odd in ω and cancels, which leaves a fraction of order [ħω/(exchange splitting)]². At finite bias it also interferes with static tunnelling, which changes W by a fraction of order eV/(exchange splitting) even for very slow rotation. Both corrections are dropped.

Let φ̃(ω) = ∫φ(t)e^(iωt)dt and ħω = ε_a−ε_b. First-order perturbation theory gives the transition probability

|M^i_ab|² |φ̃(ω)|²/ħ².

Transitions from b to a gain ħω with statistical factor f_b(1−f_a). The reverse transitions lose ħω with factor f_a(1−f_b). The difference of these factors is f_b−f_a, so

W = Σ_ab |M^i_ab|² |φ̃(ω)|² ħω (f_b−f_a)/ħ².

The static part of H_T causes transitions with ω = 0. Its interference with the pulse contains ωδ(ω) and contributes no energy. Terms of second order in φ enter W at third order or higher.

For constant conductances the sum over states becomes (ħG_sf/8πe²)∫dE_a dE_b. At fixed ω, dE_a = ħdω and

∫dE [f_P(E) − f_F(E+ħω)] = eV + ħω.

Therefore

W = (ħG_sf/8πe²) ∫dω |φ̃(ω)|² ω(eV+ħω).

Because φ is real, |φ̃|² is even and the eV term integrates to zero. Parseval's relation, ∫ω²|φ̃|²dω = 2π∫(dφ/dt)²dt, gives (9). ∎

At this order the voltage has dropped out of η, whereas it remains in D. For the parallel junction in the example below, with the equal layer polarizations used there, a rigid exchange splitting of 1 eV would give a correction to η of about 11 % at 50 mV, with a sign that follows the polarity.

**Proof of the zero-bias theorem**

As V → 0, eV coth(eV/2kT) → 2kT. Equation (1) gives D = (ħ²G_sf/4e²)2kT, and (9) identifies the first factor as η. This proves (2). The noise came from event rates and the friction from absorbed energy. ∎

**Lemma 4: equipartition**

Let E = (k_x x² + k_y y²)/2 be the energy for small transverse components x, y of m. With damping α and white torque noise of strength D, the Landau–Lifshitz–Gilbert equation is stationary with

k_x⟨x²⟩ = k_y⟨y²⟩ = D/(2αL), ⟨xy⟩ = 0.

Proof. For angular momentum along m, the linear equations are

L ẋ = k_y y + αL ẏ + τ_x,
L ẏ = −k_x x − αL ẋ + τ_y.

Put Λ = L(1+α²). Solving for the velocities gives

Λẋ = k_y y − αk_x x + τ_x + ατ_y,
Λẏ = −k_x x − αk_y y + τ_y − ατ_x.

The two noise combinations each have strength D(1+α²), and their cross-correlation is D(−α+α) = 0. The stationary second moments therefore obey

0 = 2[k_y⟨xy⟩ − αk_x⟨x²⟩]/Λ + D(1+α²)/Λ²,
0 = −2[k_x⟨xy⟩ + αk_y⟨y²⟩]/Λ + D(1+α²)/Λ²,
0 = k_y⟨y²⟩ − k_x⟨x²⟩ − α(k_x+k_y)⟨xy⟩.

These equations are solved by ⟨xy⟩ = 0 and the stated variances, since (1+α²)/Λ = 1/L. ∎

Equilibrium requires each variance times its stiffness to equal kT, hence D = 2αLkT. Applied to intrinsic damping α₀, this gives the additional noise D_G = 2α₀LkT. For independent sources the total at zero bias is 2(α₀+α_T)LkT.

At finite bias one may define a tunnelling-noise temperature

T_n = D/(2kη) = (eV/2k) coth(eV/2kT).

It measures noise against friction. It is not the temperature of the magnetization. Intrinsic damping and its noise act alongside the tunnelling terms, and by Lemma 4 these together give (α₀T + α_T T_n)/(α₀ + α_T), which is close to T when α_T T_n ≪ α₀T. The mean torque also changes the decay of a deflection.

**Lemma 5: the mean torque**

The energy-conserving part of the mean torque lies in the plane of m and p:

⟨τ_x⟩ = (ħ/4e) V sinθ Σ_ss′ s′G_ss′. (10)

Proof. Linear response to H_T gives

⟨τ_i⟩ = −(i/ħ) ∫₀^∞ dt ⟨[τ_i(t), H_T(0)]⟩.

The half-range time integral contributes πħδ(ε_a−ε_b). Combining each term with its Hermitian conjugate leaves

⟨τ_i⟩ = 2π Σ_ab (f_a−f_b) Im(M^i_ab w_kq* U_ss′*) δ(ε_a−ε_b).

For i = x the imaginary part is −|w_kq|²U_−s,s′U_ss′/2, and the overlaps give U_−s,s′U_ss′ = (s′/2)sinθ. Conversion to conductances yields (10). For i = y the product is real and this part vanishes. The principal-value part of the time integral, which acts as an effective field, is not included. ∎

For V > 0 and a positive conductance sum, (10) pulls m towards p. Reversed voltage pushes it away. Write the torque near θ = 0 as −ax. For circular precession, k_x = k_y = k, the decay rate in Lemma 4 becomes (αk+a)/Λ. It vanishes at a = −αk ≈ −αLω, where ω = k/L up to corrections of order α².

**Numerical tests**

The tests used 300 orbitals per layer, bands several tens of kT wide with different majority and minority level densities, and energy delta functions broadened to 0.10kT. Noise was summed directly from the commutator torque. At θ = 1.1 rad, in units ħ = e = kT = 1, the direct values of D/G_sf for eV/kT = 0, 1, 3 and 6 were 0.5004, 0.5414, 0.8288 and 1.5074. Equation (1) gives 0.5000, 0.5410, 0.8286 and 1.5075. The small excess at zero bias follows from the broadening: averaging 2 + x²/6 with ⟨x²⟩ = 0.01 raises the noise by about 0.08 %.

Friction was computed from the energy absorbed in a slow pulse. The ratio of zero-bias noise to 2kT times this friction was 1.0006, and the friction at eV = 3kT was 1.0000 times its zero-bias value. With a barrier amplitude sloping in energy, the noise agreed with (6) within the 0.3 % tolerance at eV = 3kT. Using the low-voltage conductance in (1) instead gave 0.871 of the direct noise. The general law survives there, but the eV coth(eV/2kT) scaling does not.

**Example: a CoFeB/MgO junction**

The inputs are rough typical values: diameter 40 nm, free-layer thickness 1.5 nm, resistance-area product 5 Ω µm², magnetoresistance 150 %, magnetization 1.0 MA/m, Gilbert damping 0.01 and precession at 5 GHz. The read voltage is 50 mV. The results below carry more digits than such inputs justify, only so that the arithmetic can be followed. The inputs give L/ħ = 1.015×10⁵ and

G_P = (1256.6 nm²)/(5 Ω µm²) = 251.3 µS,
G_AP = G_P/2.5 = 100.5 µS.

In the parallel state G_sf = G_AP, because the torque uses flipped spin weights. Equation (2) gives α_T = 1.017×10⁻⁶. It rises to 2.543×10⁻⁶ in the antiparallel state.

The noise values that follow are for the parallel state; in the antiparallel state the tunnelling noise is 2.5 times larger. At 300 K, eV/2kT = 0.967 and bias raises the tunnelling noise by 1.294, from 8.11×10³ to 1.05×10⁴ ħ²/ns. Its noise temperature is 388 K. Relative to intrinsic Gilbert noise,

D/D_G = (α_T/α₀)(eV/2kT)coth(eV/2kT)
= (1.017×10⁻⁴)(1.294) = 1.32×10⁻⁴.

Dividing √D by the magnetic moment gives an equivalent field noise (two-sided spectrum) of 0.18 nT/√Hz, against 15.8 nT/√Hz for Gilbert noise.

At 4.2 K the bias factor is 69.1, yet the ratio D/D_G is still only 7.0×10⁻³. Once eV ≫ kT, and if the conductances stayed constant, the two noises would be equal at

V = 2kTα₀/(eα_T),

which is 7.1 V at 4.2 K. The same expression gives 508 V at 300 K. Both lie far above a rough breakdown voltage of 1 V, so this junction does not reach equality at either temperature. In the antiparallel state the voltage at 4.2 K is 2.85 V. In the parallel state it drops to about 3.0 V if G_P is held fixed and the magnetoresistance falls with bias as assumed below. Both are still above breakdown. For constant conductances the voltage is proportional to T and would fall below 1 V under about 0.6 K (parallel) or 1.5 K (antiparallel), but the heating estimate below puts the junction near 160 K at 1 V. At fixed T, α₀ and magnetoresistance, this voltage scales as thickness × magnetization × resistance-area product. The area cancels because L and G_sf are both proportional to it.

**Limits for the real device**

The mean torque matters much more than the random tunnelling torque. For equal layer polarizations 𝒫,

G_ss′ = (G_P+G_AP)(1+s𝒫)(1+s′𝒫)/4.

Summing channels gives 𝒫² = (G_P−G_AP)/(G_P+G_AP), hence 𝒫 = 0.655, and Σs′G_ss′ = (G_P+G_AP)𝒫. For circular precession, as in a layer magnetized perpendicular to its plane, setting the mean torque equal to Gilbert damping gives 88.7 mV. At 50 mV the mean torque is then 0.56 of the damping torque, adding to damping for one polarity and subtracting for the other. A film magnetized in its plane precesses elliptically and is damped faster. With the same frequency and the full demagnetizing field of an infinite thin film, the voltage rises to about 325 mV. The demagnetizing factors of this 40 nm disc (N_z ≈ 0.90) lower it to about 280 mV, and perpendicular interface anisotropy lowers it further.

Heating also matters at low temperature. The Joule power G_PV² is 0.628 µW. Suppose that half enters each metallic half-space through a disc of diameter d, with resistivity ρ = 20 µΩ cm and thermal conductivity L₀T/ρ, where L₀ = π²k²/3e². A disc at uniform temperature on a half-space of constant conductivity κ passes the heat current 2dκ per unit temperature difference. For a conductivity that varies with temperature, κ times the difference becomes the integral of κ over temperature, so G_PV²/2 = 2d(L₀/ρ)(T_hot² − T²)/2. This gives

T_hot² = T² + G_PV²ρ/(2dL₀).

A 4.2 K bath then gives a junction at about 9 K. Gilbert noise then roughly doubles, while tunnelling noise adds 0.7 % of the unheated Gilbert value. At 300 K the same model gives about 0.1 K. These are low estimates, because a patterned pillar, thin electrodes and thermal interfaces add resistance in series. For example, a 20 nm length of 200 µΩ cm metal with the pillar cross-section on each side raises the junction to about 30 K in a 4.2 K bath and gives about 1.5 K of heating at 300 K.

Other estimated corrections are small. The mean barrier transparency is 3.2×10⁻⁴ for a rough Fermi wave number of 10 nm⁻¹. Higher-order corrections scale with the transparency of the channels that carry the current, which exceeds this mean when tunnelling is concentrated near normal incidence. The ratio hf/kT is 0.057 at 4.2 K and 8.0×10⁻⁴ at 300 K. If magnetoresistance halves at 0.5 V and follows 1/[1+(V/0.5 V)²], it falls by 1.0 % at the read voltage. A linear fall to the same half value would give 5 %.

MgO also filters electrons by orbital symmetry. That is a dependence of w_kq on the orbitals, which assumption 2 allows, so filtering alone leaves (6) intact. Assumption 2 fails if majority and minority states have different orbital wave functions at the interface, so that the amplitude itself depends on spin. G_P and G_AP then do not fix G_sf, and the resulting error is not calculated here. Even a tenfold increase in tunnelling noise would leave it near 0.13 % of Gilbert noise at 300 K in the parallel state and 0.33 % in the antiparallel state. The numerical output lists the remaining values.

Values computed for the example and the checks

```
MODEL TESTS (hbar = e = kT = 1, theta = 1.1 rad)
G_AP/G_P of the level model: 0.9354
eV/kT = 0: D/G_sf direct 0.5004, law 0.5000
eV/kT = 1: D/G_sf direct 0.5414, law 0.5410
eV/kT = 3: D/G_sf direct 0.8288, law 0.8286
eV/kT = 6: D/G_sf direct 1.5074, law 1.5075
noise / (2 kT x friction) at zero bias: 1.0006
friction at eV = 3 kT / friction at zero bias: 1.0000
sloped barrier: constant-G law / direct noise: 0.871
EXAMPLE INPUTS (rough typical CoFeB/MgO)
diameter 40 nm, free layer 1.5 nm
RA 5.0 ohm um2, TMR 150 %, Ms 1.0 MA/m
Gilbert damping 0.01, precession 5 GHz, read voltage 50 mV
EXAMPLE RESULTS
area: 1256.6 nm2; L/hbar: 1.015e+05
G_P: 251.3 uS; G_AP: 100.5 uS
theta 0 deg: G_sf 100.5 uS, tunnelling damping 1.017e-06
theta 90 deg: G_sf 175.9 uS, tunnelling damping 1.780e-06
theta 180 deg: G_sf 251.3 uS, tunnelling damping 2.543e-06
T = 300.0 K, parallel: eV/2kT = 0.967
  tunnel D: 8.111e+03 at 0 V, 1.049e+04 at bias, hbar2/ns
  bias factor 1.294; noise temperature 388.2 K
  Gilbert D: 7.974e+07 hbar2/ns; tunnel/Gilbert 1.316e-04
  field noise (two-sided): tunnel 0.1812, Gilbert 15.798 nT/sqrt(Hz)
  voltage for tunnel = Gilbert noise: 508 V
T = 4.2 K, parallel: eV/2kT = 69.075
  tunnel D: 1.135e+02 at 0 V, 7.843e+03 at bias, hbar2/ns
  bias factor 69.075; noise temperature 290.1 K
  Gilbert D: 1.116e+06 hbar2/ns; tunnel/Gilbert 7.026e-03
  field noise (two-sided): tunnel 0.1567, Gilbert 1.869 nT/sqrt(Hz)
  voltage for tunnel = Gilbert noise: 7.12 V
NEGLECTED EFFECTS
hf/kT at 300.0 K: 8.00e-04
hf/kT at 4.2 K: 5.71e-02
mean barrier transparency (kF = 10 /nm): 3.2e-04
polarization 0.655; mean torque cancels damping at 88.7 mV
mean torque / Gilbert damping torque at read voltage: 0.56
TMR drop at read voltage (half at 0.5 V): 1.0 %
read voltage / rough breakdown voltage of 1 V: 0.05
Joule power 0.628 uW; electrode resistivity 20 uohm cm
bath 300.0 K: heated junction 300.11 K, Gilbert noise up by 0.04 %
bath 4.2 K: heated junction 9.05 K, Gilbert noise up by 115.52 %
```
